# Mean number of atoms missing from a cubic crystal corner: verification in Python

```python
"""Missing atoms at the corner of a simple cubic crystal.

Result under test: if every removed atom costs u (in units of kT) and the
removed atoms form a plane partition, the mean number removed is
    <N> = 2 zeta(3)/u^3 - 1/(12 u) + O(u),   and   <N> < 2 zeta(3)/u^3.
Symbols: phi  nearest-neighbour bond energy,  K = phi/kT,
         phi2 second-neighbour bond energy,   q = exp(-u),
         heights[x, y] number of atoms removed from column (x, y).
"""
from itertools import product
import numpy as np
from scipy.special import zeta
from scipy.constants import k as k_boltzmann, e as e_charge

Z3 = float(zeta(3))


def mean_removed(u):
    n = np.arange(1, int(60 / u) + 2, dtype=float)
    return float(np.sum(n**2 / np.expm1(n * u)))


def variance_removed(u):
    n = np.arange(1, int(60 / u) + 2, dtype=float)
    return float(np.sum(n**3 / (4 * np.sinh(n * u / 2)**2)))


# ---- plane partitions grown atom by atom, against MacMahon's product ----
def removable_sites(removed):
    candidates = {(0, 0, 0)}
    for x, y, z in removed:
        candidates |= {(x + 1, y, z), (x, y + 1, z), (x, y, z + 1)}
    for x, y, z in candidates - removed:
        if ((x == 0 or (x - 1, y, z) in removed)
                and (y == 0 or (x, y - 1, z) in removed)
                and (z == 0 or (x, y, z - 1) in removed)):
            yield (x, y, z)


n_max = 14
level, counts = {frozenset()}, [1]
for _ in range(n_max):
    level = {s | {site} for s in level for site in removable_sites(s)}
    counts.append(len(level))
series = [1] + [0] * n_max
for n in range(1, n_max + 1):
    for _ in range(n):
        for j in range(n, n_max + 1):
            series[j] += series[j - n]
assert counts == series

u_count = 2.0
sizes = np.arange(n_max + 1)
weights = np.array(counts) * np.exp(-u_count * sizes)
weights /= weights.sum()
mean_count = float(weights @ sizes)
var_count = float(weights @ sizes**2) - mean_count**2
assert abs(mean_count - mean_removed(u_count)) < 1e-6
assert abs(var_count - variance_removed(u_count)) < 1e-5


# ---- interlacing identity by brute force ----
def interlaces(big, small):
    return (all(b >= s for b, s in zip(big, small))
            and all(s >= b for s, b in zip(small, big[1:])))


mu, nu, wx, wy = (3, 1, 0), (2, 2, 0), 0.3, 0.4
above = sum(wx**(sum(p) - sum(mu)) * wy**(sum(p) - sum(nu))
            for p in product(range(40), range(5), range(5))
            if interlaces(p, mu) and interlaces(p, nu))
below = sum(wy**(sum(mu) - sum(p)) * wx**(sum(nu) - sum(p))
            for p in product(range(5), repeat=3)
            if interlaces(mu, p) and interlaces(nu, p))
assert below > 0 and abs(above * (1 - wx * wy) / below - 1) < 1e-12


# ---- bond counting on every removed subset of a small box ----
def detached_run_weight(heights, cap, u):
    """Sum of exp(-u k) over runs of k atoms, taken out along the columns,
    that cost exactly one bond more than 3 per atom."""
    from_x = np.vstack([np.full((1, heights.shape[1]), cap), heights[:-1]])
    from_y = np.hstack([np.full((heights.shape[0], 1), cap), heights[:, :-1]])
    exposed = np.clip(np.minimum(from_x, from_y) - heights, 0, None)
    powers = np.exp(-u * np.arange(int(exposed.max()) + 1))
    powers[0] = 0.0
    table = np.concatenate([[0.0], np.cumsum(np.cumsum(powers))])
    return float(table[exposed].sum())


def layer_corners(heights):
    """Second-neighbour bonds saved, relative to 2 per atom, in the layers
    perpendicular to the columns."""
    h = np.pad(heights, ((0, 1), (0, 1)))
    return int(h.sum() - np.maximum(h[1:, :-1], h[:-1, 1:]).sum())


box, u_box = (3, 2, 2), 0.5
n_partitions, one_extra, one_extra_formula = 0, 0.0, 0.0
for bits in product((False, True), repeat=12):
    inside = np.array(bits).reshape(box)
    padded = np.pad(inside, ((0, 1),) * 3)
    n_removed = int(inside.sum())
    lost, ordered = 0, True
    for axis in range(3):
        line = np.moveaxis(padded, axis, 0)
        lost += int((line[:-1] | line[1:]).sum())
        ordered = ordered and not (line[1:] & ~line[:-1]).any()
    assert lost >= 3 * n_removed
    assert (lost == 3 * n_removed) == ordered
    if lost == 3 * n_removed + 1:
        one_extra += np.exp(-u_box * n_removed)
    if ordered:
        n_partitions += 1
        lost_second, corners = 0, 0
        for axis in range(3):
            s = np.moveaxis(padded, axis, 2)
            lost_second += int((s[:-1, :-1] | s[1:, 1:]).sum()
                               + (s[1:, :-1] | s[:-1, 1:]).sum())
            h = np.moveaxis(inside, axis, 2).sum(axis=2)
            corners += layer_corners(h)
            one_extra_formula += (np.exp(-u_box * n_removed)
                                  * detached_run_weight(h, box[axis], u_box))
        assert lost_second == 6 * n_removed - corners
assert abs(one_extra / one_extra_formula - 1) < 1e-12

# ---- small-u law, bound, correction and spread ----
y = np.linspace(0.05, 20, 2000)
assert np.all(np.cosh(y) < (np.sinh(y) / y)**3)
u_table = (1.0, 0.5, 0.2, 0.1, 0.05)
for u in u_table:
    exact, leading = mean_removed(u), 2 * Z3 / u**3
    kk = np.arange(1, int(60 / u) + 2)
    dual = np.sum(np.cosh(kk * u / 2) / (4 * np.sinh(kk * u / 2)**3))
    assert abs(dual / exact - 1) < 1e-11
    assert exact < leading
    remainder = exact - (leading - 1 / (12 * u) + u / 1440)
    assert abs(remainder) < 1e-5 * u**3 + 1e-11 * leading
    assert abs(variance_removed(u) * u**4 / (6 * Z3) - 1) < 0.02 * u**2

# ---- worked example ----
phi, phi2, temperature, spacing, u0 = 0.5, 0.001, 500.0, 0.3, 0.05
kT = k_boltzmann * temperature / e_charge
K = phi / kT
delta_mu = u0 * kT
mean0, leading0 = mean_removed(u0), 2 * Z3 / u0**3
spread0 = np.sqrt(variance_removed(u0))
edge_atoms = 2 * phi / delta_mu
lengths = np.arange(1, 2000, dtype=float)
cube_bonds = 3 * lengths**2 * (lengths - 1)
cube_cost = (3 * phi - delta_mu) * lengths**3 - phi * cube_bonds
assert abs(lengths[np.argmax(cube_cost)] - edge_atoms) <= 1
island_bonds = lengths**2 + 2 * lengths * (lengths - 1)
island_cost = (3 * phi - delta_mu) * lengths**2 - phi * island_bonds
barrier = phi**2 / delta_mu
assert abs(island_cost.max() / barrier - 1) < 1e-4
half_edge = int(round(edge_atoms / 2))


# ---- exact random corners, built with the interlacing map ----
def sample_corner(u, side, rng, parts=90):
    older = np.zeros((side + 1, parts), dtype=np.int64)
    previous = np.zeros_like(older)
    heights = np.zeros((side, side), dtype=np.int64)
    total = 0
    for s in range(2, 2 * side + 1):
        lo, hi = max(1, s - side), min(side, s - 1) + 1
        a, b = previous[lo - 1:hi - 1], previous[lo:hi]
        small = older[lo - 1:hi - 1]
        n = 2 * side - s + 1
        m = rng.geometric(-np.expm1(-u * n), hi - lo) - 1
        total += n * int(m.sum())
        new = np.zeros_like(older)
        block = new[lo:hi]
        block[:] = np.maximum(a, b)
        block[:, 0] += m
        block[:, 1:] += np.minimum(a, b)[:, :-1] - small[:, :-1]
        if s > side:
            d = 2 * side - s
            i = np.arange(min(parts, side - d))
            heights[i, i + d] = new[side, i]
            heights[i + d, i] = new[side - d, i]
        older, previous = previous, new
    assert heights.sum() == total
    assert np.all(heights[1:] <= heights[:-1])
    assert np.all(heights[:, 1:] <= heights[:, :-1])
    return heights


rng = np.random.default_rng(12345)
n_samples, ratio = 60, 1.25
u_pair = (u0 / ratio, u0 * ratio)
run_data, corner_data, sample_means = [], [], []
for u in u_pair:
    shapes = [sample_corner(u, half_edge, rng) for _ in range(n_samples)]
    sample_means.append(float(np.mean([h.sum() for h in shapes])))
    error = np.sqrt(variance_removed(u) / n_samples)
    assert abs(sample_means[-1] - mean_removed(u)) < 4.5 * error
    run_data.append([3 * np.exp(-K) * detached_run_weight(h, half_edge, u)
                     for h in shapes])
    corner_data.append([3 * layer_corners(h) for h in shapes])


def value_and_shift(data):
    """A(u0), exponent p of A ~ u^-p, -dA/du at u0 and its error."""
    first, second = np.mean(data[0]), np.mean(data[1])
    rel = [np.std(d, ddof=1) / np.mean(d) / np.sqrt(n_samples) for d in data]
    span = np.log(u_pair[1] / u_pair[0])
    value = np.sqrt(first * second)
    power = np.log(first / second) / span
    slope = power * value / u0
    slope_error = np.hypot(*rel) / span * value / u0
    return value, power, slope, slope_error


runs, run_power, run_shift, run_error = value_and_shift(run_data)
corners, corner_power, corner_slope, corner_error = value_and_shift(corner_data)
assert 1.7 < corner_power < 2.3
second_shift = phi2 / kT * corner_slope
second_error = phi2 / kT * corner_error

i = np.arange(1, half_edge + 1)
n_grid = (i[:, None] + i[None, :] - 1).astype(float)
mean_box = float(np.sum(n_grid / np.expm1(n_grid * u0)))
adatoms = 3 * half_edge**2 * np.exp(-2 * K + u0)

print(f"zeta(3) = {Z3:.6f}; 2 zeta(3) = {2 * Z3:.6f}")
print("plane partitions of 0..8 atoms, counted:", counts[:9])
print(f"plane partitions of {n_max} atoms, counted: {counts[-1]}")
print(f"plane partitions in the 3x2x2 box: {n_partitions} of {2**12} subsets")
print(f"u = {u_count}: <N> from counting = {mean_count:.6f} atoms")
print(f"u = {u_count}: <N> from the sum = {mean_removed(u_count):.6f} atoms")
print("u, <N> (atoms), 2 zeta(3)/u^3 (atoms), relative excess (percent):")
for u in u_table:
    exact, leading = mean_removed(u), 2 * Z3 / u**3
    print(f"  {u:5.2f} {exact:12.4f} {leading:12.4f} "
          f"{100 * (leading / exact - 1):9.4f}")
print(f"bond energy phi = {phi} eV; temperature = {temperature:.0f} K")
print(f"lattice spacing = {spacing} nm; reduced cost u = {u0}")
print(f"kT = {1000 * kT:.3f} meV; phi/kT = {K:.3f}")
print(f"cost per removed atom Delta mu = {1000 * delta_mu:.3f} meV")
print(f"ideal-vapour pressure ratio exp(u) = {np.exp(u0):.4f}")
print(f"mean number removed = {mean0:.2f} atoms")
print(f"leading law = {leading0:.2f} atoms")
print(f"correction -1/(12u) = {-1 / (12 * u0):.3f} atoms")
print(f"missing volume = {mean0 * spacing**3:.1f} nm^3")
print(f"cube root of missing volume = {mean0**(1 / 3) * spacing:.2f} nm")
print(f"standard deviation of N = {spread0:.0f} atoms")
print(f"relative spread = {100 * spread0 / mean0:.2f} percent")
print(f"equilibrium cube edge = {edge_atoms:.0f} atoms")
print(f"equilibrium cube edge = {edge_atoms * spacing:.0f} nm")
print(f"half edge used as limit = {half_edge} atoms")
print(f"random corners drawn at each u: {n_samples}")
for u, m in zip(u_pair, sample_means):
    print(f"  u = {u:.4f}: sampled <N> = {m:.0f}, sum = "
          f"{mean_removed(u):.0f}, expected error = "
          f"{np.sqrt(variance_removed(u) / n_samples):.0f} atoms")
print(f"one-extra-bond excitations present, mean = {runs:.3f}")
print(f"  shift of <N> = {run_shift:.1f} +- {run_error:.1f} atoms")
print(f"  relative shift = {100 * run_shift / mean0:.3f} percent")
print(f"assumed second-neighbour bond phi2 = {1000 * phi2:.1f} meV")
print(f"  phi2/kT = {phi2 / kT:.4f}")
print(f"  mean layer corners C = {corners:.0f}; C ~ u^-p, p = {corner_power:.2f}")
print(f"  first-order shift of <N>, isolated corner = {second_shift:.0f} +- {second_error:.0f} atoms")
print(f"  relative shift = {100 * second_shift / mean0:.1f} percent")
print(f"loss of <N> from two side limits = {mean0 - mean_box:.2f} atoms")
print(f"single facet adatoms near one corner = {adatoms:.1e}")
print(f"barrier for a new facet layer = {barrier:.0f} eV")
print("OK")
```

Output:

```
zeta(3) = 1.202057; 2 zeta(3) = 2.404114
plane partitions of 0..8 atoms, counted: [1, 1, 3, 6, 13, 24, 48, 86, 160]
plane partitions of 14 atoms, counted: 4167
plane partitions in the 3x2x2 box: 50 of 4096 subsets
u = 2.0: <N> from counting = 0.260286 atoms
u = 2.0: <N> from the sum = 0.260286 atoms
u, <N> (atoms), 2 zeta(3)/u^3 (atoms), relative excess (percent):
   1.00       2.3215       2.4041    3.5595
   0.50      19.0666      19.2329    0.8723
   0.20     300.0977     300.5142    0.1388
   0.10    2403.2805    2404.1138    0.0347
   0.05   19231.2438   19232.9105    0.0087
bond energy phi = 0.5 eV; temperature = 500 K
lattice spacing = 0.3 nm; reduced cost u = 0.05
kT = 43.087 meV; phi/kT = 11.605
cost per removed atom Delta mu = 2.154 meV
ideal-vapour pressure ratio exp(u) = 1.0513
mean number removed = 19231.24 atoms
leading law = 19232.91 atoms
correction -1/(12u) = -1.667 atoms
missing volume = 519.2 nm^3
cube root of missing volume = 8.04 nm
standard deviation of N = 1074 atoms
relative spread = 5.59 percent
equilibrium cube edge = 464 atoms
equilibrium cube edge = 139 nm
half edge used as limit = 232 atoms
random corners drawn at each u: 60
  u = 0.0400: sampled <N> = 37601, sum = 37562, expected error = 217 atoms
  u = 0.0625: sampled <N> = 9987, sum = 9846, expected error = 89 atoms
one-extra-bond excitations present, mean = 0.098
  shift of <N> = 1.4 +- 0.1 atoms
  relative shift = 0.007 percent
assumed second-neighbour bond phi2 = 1.0 meV
  phi2/kT = 0.0232
  mean layer corners C = 2962; C ~ u^-p, p = 2.02
  first-order shift of <N>, isolated corner = 2781 +- 37 atoms
  relative shift = 14.5 percent
loss of <N> from two side limits = 1.99 atoms
single facet adatoms near one corner = 1.4e-05
barrier for a new facet layer = 116 eV
OK
```
